# Potentiostat noise settings and the kT/C covariance of RC networks: a numerical check

```python
"""Thermal voltage covariance of a passive RC network.

Result under test: with capacitance matrix C, conductance matrix G and one
temperature T, the stationary node-voltage covariance Sigma solves
    G Sigma C + C Sigma G = 2 theta G,    theta = k_B T,
and equals theta * inverse(C), if C and G are positive definite.
Internal units: fF, kOhm, ps, mV; energy is then in fF mV^2 = 1e-21 J.
Node index -1 denotes the fixed rail (ground for fluctuations).
The example is a set of MOS capacitors with rough typical parameters.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad, solve_ivp
from scipy.linalg import eigh, expm, solve_continuous_lyapunov

rng = np.random.default_rng(7)


def incidence(n, i, j):
    a = np.zeros(n)
    a[i] = 1.0
    if j >= 0:
        a[j] = -1.0
    return a


def element_matrix(n, elements):
    """Sum of value * a a^T over elements (node, node, value)."""
    total = np.zeros((n, n))
    for i, j, value in elements:
        a = incidence(n, i, j)
        total += value * np.outer(a, a)
    return total


def noise_matrix(n, conductors, thetas):
    return element_matrix(n, [(i, j, 2 * th * g) for (i, j, g), th
                              in zip(conductors, thetas)])


def lyapunov_covariance(C, G, B):
    """Solve G Sigma C + C Sigma G = B through G u = rate C u."""
    rates, U = eigh(G, C)
    S = (U.T @ B @ U) / (rates[:, None] + rates[None, :])
    return U @ S @ U.T, rates, U


def spectral_covariance(C, conductors, thetas, scale, points=4000):
    """Integrate the response to each resistor's noise over all frequencies."""
    n = len(C)
    G = element_matrix(n, conductors)
    angle = (np.arange(points) + 0.5) * np.pi / points - np.pi / 2
    omega = scale * np.tan(angle)
    weight = scale / np.cos(angle)**2 * (np.pi / points) / (2 * np.pi)
    Z = np.linalg.inv(G[None] + 1j * omega[:, None, None] * C[None])
    result = np.zeros((n, n))
    for (i, j, g), th in zip(conductors, thetas):
        response = Z @ incidence(n, i, j)
        result += 2 * th * g * np.einsum(
            'w,wi,wj->ij', weight, response, response.conj()).real
    return result


def relative_error(a, b):
    return np.max(np.abs(a - b)) / np.max(np.abs(b))


def thermal_energy(T):
    return sc.k * T * 1e21


# Example network
T = 300.0
theta = thermal_energy(T)
oxide_nm, oxide_drop = 5.0, 2.5
eps_ox, eps_si = 3.9 * sc.epsilon_0, 11.7 * sc.epsilon_0
areas_um2 = np.array([1.0, 2.0, 4.0])
wire_caps = [(0, 1, 1.5), (1, 2, 1.0)]
resistors = [(0, -1, 10.0), (0, 1, 20.0), (1, 2, 5.0)]
conductors = [(i, j, 1 / r) for i, j, r in resistors]


def capacitance_matrix(thickness_nm):
    gates = eps_ox * areas_um2 * 1e-12 / (thickness_nm * 1e-9) * 1e15
    parts = [(i, -1, c) for i, c in enumerate(gates)] + wire_caps
    return element_matrix(3, parts), gates


C, gate_caps = capacitance_matrix(oxide_nm)
G = element_matrix(3, conductors)
B = noise_matrix(3, conductors, [theta] * 3)
Sigma, rates, U = lyapunov_covariance(C, G, B)
C_inv = np.linalg.inv(C)
scale = np.sqrt(rates[0] * rates[-1])

# Main result, against the frequency integral and the Boltzmann average
Sigma_freq = spectral_covariance(C, conductors, [theta] * 3, scale)
assert relative_error(Sigma, theta * C_inv) < 1e-11
assert relative_error(Sigma_freq, theta * C_inv) < 1e-9
axes = [np.linspace(-8, 8, 61) * np.sqrt(theta / C[i, i]) for i in range(3)]
V = np.array([x.ravel() for x in np.meshgrid(*axes, indexing='ij')])
boltzmann = np.exp(-0.5 * np.sum(V * (C @ V), axis=0) / theta)
Sigma_boltz = (V * boltzmann) @ V.T / boltzmann.sum()
assert relative_error(Sigma_boltz, theta * C_inv) < 1e-8

# Random networks, resistances spread over four decades, general solver
worst_random = 0.0
for trial in range(20):
    n = 6
    caps = [(i, -1, rng.uniform(1, 10)) for i in range(n)]
    caps += [(i, j, rng.uniform(0, 3)) for i in range(n) for j in range(i)]
    cond = [(i, i - 1, 10**rng.uniform(-3, 1)) for i in range(n)]
    Cr, Gr = element_matrix(n, caps), element_matrix(n, cond)
    Br = noise_matrix(n, cond, [theta] * n)
    Cri = np.linalg.inv(Cr)
    general = solve_continuous_lyapunov(-Cri @ Gr, -Cri @ Br @ Cri)
    own = lyapunov_covariance(Cr, Gr, Br)[0]
    worst_random = max(worst_random, relative_error(own, theta * Cri),
                       relative_error(general, theta * Cri))
assert worst_random < 1e-8

# Residual bound on the error; equality for an error in the slowest mode
random_part = rng.normal(size=(3, 3))
for error, is_slowest in ((random_part + random_part.T, False),
                          (np.outer(U[:, 0], U[:, 0]), True)):
    trial_sigma = Sigma + error
    residual = G @ trial_sigma @ C + C @ trial_sigma @ G - B
    true_size = np.linalg.norm(U.T @ C @ error @ C @ U)
    bound = np.linalg.norm(U.T @ residual @ U) / (2 * rates[0])
    assert true_size <= bound * (1 + 1e-9)
    if is_slowest:
        assert abs(true_size / bound - 1) < 1e-8

# Reset transient: formula against stochastic trajectories
reset_time, steps, paths = 200.0, 200, 40000
P = expm(-reset_time * C_inv @ G)
Sigma_reset = theta * (C_inv - P @ C_inv @ P.T)
h = reset_time / steps
left_inverse = np.linalg.inv(C + h * G / 2)
propagator = left_inverse @ (C - h * G / 2)
kicks = left_inverse @ np.array(
    [np.sqrt(2 * theta * g * h) * incidence(3, i, j)
     for i, j, g in conductors]).T
v = np.zeros((3, paths))
for step in range(steps):
    v = propagator @ v + kicks @ rng.normal(size=(3, paths))
Sigma_paths = v @ v.T / paths
sd = np.sqrt(np.diag(Sigma_reset))
path_error = np.max(np.abs(Sigma_paths - Sigma_reset) / np.outer(sd, sd))
# five standard errors of a sampled variance
assert path_error < 5 * np.sqrt(2 / paths)

# Isolated charge: rail resistor removed, network starts from zero charge
floating = conductors[1:]
G_float = element_matrix(3, floating)
B_float = noise_matrix(3, floating, [theta] * 2)
source = C_inv @ B_float @ C_inv
drift = C_inv @ G_float


def moment_rate(t, y):
    S = y.reshape(3, 3)
    return (source - drift @ S - S @ drift.T).ravel()


solution = solve_ivp(moment_rate, (0, 6000), np.zeros(9), method='LSODA',
                     rtol=1e-9, atol=1e-12)
Sigma_float_ode = solution.y[:, -1].reshape(3, 3)
N = np.ones((3, 1))
assert np.allclose(G_float @ N, 0)
Sigma_float = theta * (C_inv - N @ np.linalg.inv(N.T @ C @ N) @ N.T)
assert relative_error(Sigma_float_ode, Sigma_float) < 1e-6

# Capacitance to ground inside a resistor leaves the gate block unchanged
C_long = np.zeros((4, 4))
C_long[:3, :3] = C
C_long[3, 3] = 2.0
cond_long = [(0, -1, 1 / 10), (0, 3, 1 / 10), (3, 1, 1 / 10), (1, 2, 1 / 5)]
Sigma_long = spectral_covariance(C_long, cond_long, [theta] * 4, scale)
assert relative_error(Sigma_long[:3, :3], Sigma) < 1e-8

# Unequal temperatures: the 20 kOhm resistor is hot
T_hot = 400.0
hot_thetas = [theta, thermal_energy(T_hot), theta]
Sigma_hot = lyapunov_covariance(
    C, G, noise_matrix(3, conductors, hot_thetas))[0]
assert relative_error(
    Sigma_hot, spectral_covariance(C, conductors, hot_thetas, scale)) < 1e-9
T_effective = T * np.diag(Sigma_hot) / np.diag(Sigma)
assert np.all(T_effective > T) and np.all(T_effective < T_hot)
whitened = np.linalg.eigvalsh(U.T @ C @ Sigma_hot @ C @ U)
assert np.ptp(whitened) / whitened.mean() > 0.01
pairs = [(i, j) for i in range(4) for j in range(-1, i)]
patterns = [np.outer(incidence(4, i, j), incidence(4, i, j)).ravel()
            for i, j in pairs]
assert np.linalg.matrix_rank(np.array(patterns)) == len(pairs)

# Accumulation layer and gate depletion as extra oxide thickness
# (rough: all layer electrons are put in the lowest subband)
field = oxide_drop / (oxide_nm * 1e-9)
sheet = eps_ox * field / sc.e
centroid_nm, gate_doping = 1.0, 1e26
depletion_nm = sheet / gate_doping * 1e9
mass_t, valleys = 0.19, 2
kT_J = sc.k * T
dos = valleys * mass_t * sc.m_e / (np.pi * sc.hbar**2)
compliance = dos * (1 - np.exp(-sheet / (dos * kT_J)))
mu = kT_J * np.log(np.expm1(sheet / (dos * kT_J)))


def layer_density(energy):
    return dos * kT_J * np.log1p(np.exp(energy / kT_J))


d_mu = 1e-4 * kT_J
slope = (layer_density(mu + d_mu) - layer_density(mu - d_mu)) / (2 * d_mu)
assert abs(slope / compliance - 1) < 1e-6
filling_nm = eps_ox / (sc.e**2 * compliance) * 1e9
extra_nm = eps_ox / eps_si * (centroid_nm + depletion_nm) + filling_nm
C_thick = capacitance_matrix(oxide_nm + extra_nm)[0]
rms_thick = np.sqrt(theta * np.diag(np.linalg.inv(C_thick)))
trap_density = 1e11 * 1e4 / sc.e
trap_ratio = trap_density / compliance

# Direct tunnelling through the trapezoidal barrier
barrier_eV, mass_ox, attempt = 3.1, 0.4, 5e13
k_unit = np.sqrt(2 * mass_ox * sc.m_e * sc.e) / sc.hbar
exponent = 4 * k_unit / (3 * field) * (
    barrier_eV**1.5 - (barrier_eV - oxide_drop)**1.5)
exponent_quad = quad(lambda x: 2e-9 * k_unit * np.sqrt(
    barrier_eV - field * x * 1e-9), 0, oxide_nm)[0]
assert abs(exponent / exponent_quad - 1) < 1e-8
escape_rate = sheet * areas_um2[2] * 1e-12 * attempt * np.exp(-exponent)
shot_ratio = sc.e**2 * escape_rate / (2 * kT_J * 1e-3 * conductors[0][2])

# Quantum excess of the noise, up to a stated cutoff
hbar_net = sc.hbar * 1e33
cutoff = 100.0
x_test = 0.7
levels = np.arange(200)
level_weights = np.exp(-2 * x_test * levels)
mean_energy = np.sum((2 * levels + 1) * x_test * level_weights) \
    / level_weights.sum()
assert abs(mean_energy - x_test / np.tanh(x_test)) < 1e-12


def quantum_excess(log_omega):
    w = np.exp(log_omega)
    x = hbar_net * w / (2 * theta)
    Z = np.linalg.inv(G + 1j * w * C)
    power = (Z @ G @ Z.conj().T)[0, 0].real
    return w * 2 * theta * (x / np.tanh(x) - 1) * power / np.pi


quantum_ratio = quad(quantum_excess, np.log(1e-2), np.log(cutoff),
                     epsabs=1e-11)[0] / Sigma[0, 0]

rms = np.sqrt(np.diag(Sigma))
charge_rms = np.sqrt(np.diag(C @ Sigma @ C)) * 1e-18 / sc.e
one_electron_mV = sc.e * C_inv[0, 0] * 1e18
charging_ratio = sc.e**2 * C_inv[0, 0] * 1e15 / kT_J
hartree_eV = sc.physical_constants['Hartree energy in eV'][0]


def row(values, fmt='.4f'):
    return ' '.join(format(x, fmt) for x in values)


print(f'temperature: {T:.0f} K; kT: {kT_J / sc.e:.6f} eV')
print(f'oxide thickness: {oxide_nm:.1f} nm; drop: {oxide_drop:.1f} V')
print('gate areas 1,2,3:', row(areas_um2, '.1f'), 'um2')
print('gate capacitances 1,2,3:', row(gate_caps), 'fF')
print('wire capacitances 1-2, 2-3:', row([c[2] for c in wire_caps]), 'fF')
print('resistors rail-1, 1-2, 2-3:', row([r[2] for r in resistors], '.1f'),
      'kOhm')
for i in range(3):
    print(f'C matrix row {i + 1}:', row(C[i]), 'fF')
print('relaxation times, slow to fast:', row(1 / rates, '.2f'), 'ps')
for i in range(3):
    print(f'Lyapunov covariance row {i + 1}:', row(Sigma[i], '.6f'), 'mV2')
for i in range(3):
    print(f'kT inverse C row {i + 1}:', row(theta * C_inv[i], '.6f'), 'mV2')
print(f'largest relative difference: '
      f'{relative_error(Sigma, theta * C_inv):.1e}')
print(f'same, frequency integral: '
      f'{relative_error(Sigma_freq, theta * C_inv):.1e}')
print(f'same, 20 random networks: {worst_random:.1e}')
print('rms voltages 1,2,3:', row(rms), 'mV')
print(f'rms voltage 1 in atomic units: '
      f'{rms[0] * 1e-3 / hartree_eV:.4e} hartree/e')
print('rms node charges 1,2,3:', row(charge_rms, '.2f'), 'electrons')
print(f'rms voltages {reset_time:.0f} ps after reset:', row(sd), 'mV')
print(f'trajectories: {paths}; largest scaled error: {path_error:.4f}')
print('rms voltages, isolated charge:',
      row(np.sqrt(np.diag(Sigma_float))), 'mV')
print(f'covariance 1-3, isolated charge: {Sigma_float[0, 2]:.6f} mV2')
print(f'hot 1-2 resistor: {T_hot:.0f} K')
print('effective node temperatures:', row(T_effective, '.2f'), 'K')
print(f'covariance 2-3, hot resistor: {Sigma_hot[1, 2]:.6f} mV2')
print(f'oxide field: {field * 1e-8:.2f} MV/cm; rough breakdown: 10 MV/cm')
print(f'sheet density: {sheet * 1e-4:.3e} cm-2')
print(f'charge depth in Si (rough input): {centroid_nm:.2f} nm')
print(f'gate doping (rough input): {gate_doping * 1e-6:.1e} cm-3')
print(f'gate depletion width: {depletion_nm:.3f} nm')
print(f'transverse mass: {mass_t:.2f} m_e; valleys: {valleys}')
print(f'layer Fermi energy, one-subband model: {mu / sc.e:.4f} eV')
print(f'filling term as oxide: {filling_nm:.3f} nm')
print(f'total extra oxide thickness: {extra_nm:.3f} nm')
print('rms voltages with extra thickness:', row(rms_thick), 'mV')
print(f'trap density (rough input): {trap_density * sc.e * 1e-4:.1e} '
      'cm-2 eV-1')
print(f'trap to layer compliance ratio: {trap_ratio:.2e}')
print(f'barrier: {barrier_eV:.1f} eV; oxide mass: {mass_ox:.1f} m_e (rough)')
print(f'tunnelling exponent: {exponent:.2f}; attempt rate: {attempt:.1e} s-1')
print(f'tunnelling rate, gate 3: {escape_rate:.1e} electrons/s')
print(f'shot to rail-resistor noise ratio: {shot_ratio:.1e}')
print(f'quantum excess of variance 1: {quantum_ratio:.1e}; '
      f'cutoff: {cutoff:.0f} rad/ps')
print(f'one-electron step at node 1: {one_electron_mV:.4f} mV')
print(f'e2/C to kT ratio, node 1: {charging_ratio:.2e}')
print('rms voltages at 398 K:', row(rms * np.sqrt(398 / T)), 'mV')
print('tests ok')
```

Output:

```
temperature: 300 K; kT: 0.025852 eV
oxide thickness: 5.0 nm; drop: 2.5 V
gate areas 1,2,3: 1.0 2.0 4.0 um2
gate capacitances 1,2,3: 6.9063 13.8125 27.6251 fF
wire capacitances 1-2, 2-3: 1.5000 1.0000 fF
resistors rail-1, 1-2, 2-3: 10.0 20.0 5.0 kOhm
C matrix row 1: 8.4063 -1.5000 0.0000 fF
C matrix row 2: -1.5000 16.3125 -1.0000 fF
C matrix row 3: 0.0000 -1.0000 28.6251 fF
relaxation times, slow to fast: 1379.03 58.69 47.60 ps
Lyapunov covariance row 1: 0.500959 0.046164 0.001613 mV2
Lyapunov covariance row 2: 0.046164 0.258711 0.009038 mV2
Lyapunov covariance row 3: 0.001613 0.009038 0.145012 mV2
kT inverse C row 1: 0.500959 0.046164 0.001613 mV2
kT inverse C row 2: 0.046164 0.258711 0.009038 mV2
kT inverse C row 3: 0.001613 0.009038 0.145012 mV2
largest relative difference: 2.4e-15
same, frequency integral: 6.4e-16
same, 20 random networks: 5.5e-13
rms voltages 1,2,3: 0.7078 0.5086 0.3808 mV
rms voltage 1 in atomic units: 2.6011e-05 hartree/e
rms node charges 1,2,3: 36.83 51.30 67.96 electrons
rms voltages 200 ps after reset: 0.7023 0.4426 0.2598 mV
trajectories: 40000; largest scaled error: 0.0112
rms voltages, isolated charge: 0.6444 0.4160 0.2436 mV
covariance 1-3, isolated charge: -0.084064 mV2
hot 1-2 resistor: 400 K
effective node temperatures: 326.11 331.18 340.41 K
covariance 2-3, hot resistor: 0.028819 mV2
oxide field: 5.00 MV/cm; rough breakdown: 10 MV/cm
sheet density: 1.078e+13 cm-2
charge depth in Si (rough input): 1.00 nm
gate doping (rough input): 1.0e+20 cm-3
gate depletion width: 1.078 nm
transverse mass: 0.19 m_e; valleys: 2
layer Fermi energy, one-subband model: 0.0659 eV
filling term as oxide: 0.146 nm
total extra oxide thickness: 0.839 nm
rms voltages with extra thickness: 0.7555 0.5442 0.4105 mV
trap density (rough input): 1.0e+11 cm-2 eV-1
trap to layer compliance ratio: 6.79e-04
barrier: 3.1 eV; oxide mass: 0.4 m_e (rough)
tunnelling exponent: 43.14; attempt rate: 5.0e+13 s-1
tunnelling rate, gate 3: 3.9e+00 electrons/s
shot to rail-resistor noise ratio: 1.2e-13
quantum excess of variance 1: 5.7e-05; cutoff: 100 rad/ps
one-electron step at node 1: 0.0194 mV
e2/C to kT ratio, node 1: 7.50e-04
rms voltages at 398 K: 0.8152 0.5859 0.4386 mV
tests ok
```
